# Mean free path of a helical Dirac cone for a target conductance: test program

```python
# Result under test: one non-degenerate helical Dirac cone has sheet conductance
#   sigma = (e^2/h) * kF * l / 2,
# kF = Fermi wavevector, l = transport mean free path (v * transport time).
# Hence l = 2 sigma / ((e^2/h) kF). Lengths in nm, energies in eV, sigma in S.
# Rough Bi2Se3-like parameters serve to size some of the effects left out.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

e, h, hbar = sc.e, sc.h, sc.hbar
G0 = e**2 / h                       # conductance unit e^2/h, S
kF = 1.0                            # 1/nm
sigma = 5e-3                        # S
l_need = 2 * sigma / (G0 * kF)      # nm

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])

# --- Kubo conductance from the 2x2 Green function, constant broadening ---
nodes, weights = np.polynomial.legendre.leggauss(1500)


def kubo(length):
    """Conductance in e^2/h; hbar*v = 1, broadening = 1/(2*length)."""
    gam = 1 / (2 * length)
    lo, hi = np.arctan(-kF / gam), np.pi / 2
    u = (hi - lo) / 2 * nodes + (hi + lo) / 2
    k = kF + gam * np.tan(u)
    dk = (hi - lo) / 2 * weights * gam / np.cos(u)**2
    total = 0.0
    angles = 2 * np.pi * np.arange(8) / 8
    for a in angles:
        ham = k[:, None, None] * (np.cos(a) * sy - np.sin(a) * sx)
        green = np.linalg.inv((kF + 1j * gam) * np.eye(2) - ham)
        spec = 0.5j * (green - green.conj().transpose(0, 2, 1))
        m = sy @ spec               # velocity along x is sigma_y
        trace = np.einsum('nij,nji->n', m, m).real
        total += np.sum(k * dk * trace) * 2 * np.pi / len(angles)
    return 2 * total / (2 * np.pi)**2


l_kubo = brentq(lambda x: kubo(x) - sigma / G0, 50, 1000, xtol=1e-6)
assert abs(l_kubo / l_need - 1) < 1e-3

# --- linearized Boltzmann equation with numerically found spinors ---
N = 72
th = 2 * np.pi * np.arange(N) / N
spinors = np.array([np.linalg.eigh(np.cos(a) * sy - np.sin(a) * sx)[1][:, 1]
                    for a in th])
overlap = abs(spinors.conj() @ spinors.T)**2
assert overlap[0, N // 2] < 1e-12   # no direct backscattering


def boltzmann(ov, strength):
    """White-noise scatterers; strength = kF*W/(hbar v)^2 in 1/nm.
    Returns collision length, transport length, conductance in e^2/h."""
    P = strength * ov / N
    M = np.diag(P.sum(axis=1)) - P
    g = np.linalg.lstsq(M, np.cos(th), rcond=1e-10)[0]
    mean = np.mean(np.cos(th) * g)
    return 1 / P[0].sum(), 2 * mean, kF * mean


l_q, l_tr, s_b = boltzmann(overlap, 4 / l_need)
assert abs(l_tr / l_q - 2) < 1e-8
assert abs(s_b * G0 / sigma - 1) < 1e-8
q0, t0, _ = boltzmann(np.ones((N, N)), 4 / l_need)
assert abs(t0 / q0 - 1) < 1e-8      # without helicity the factor is 1

# --- ballistic limit: count transverse modes of a wide strip ---
width = 1e5                         # nm
n_max = int(kF * width / (2 * np.pi)) + 5
n_modes = np.sum(abs(2 * np.pi * np.arange(-n_max, n_max + 1) / width) < kF)
G_ball = G0 * n_modes / width       # S per nm of width
L_cross = sigma / G_ball            # nm
assert abs(L_cross / (np.pi * l_need / 2) - 1) < 1e-3

# --- rough Bi2Se3-like example ---
v = 5e5                             # m/s
hv = hbar * v / e * 1e9             # eV nm
EF = hv * kF
n_s = kF**2 / (4 * np.pi)           # 1/nm^2
mesh = 2 * np.pi / 1000 * np.arange(-200, 201)   # states of a 1000 nm square
n_count = np.sum(mesh[:, None]**2 + mesh[None, :]**2 < kF**2) / 1000**2
assert abs(n_count / n_s - 1) < 0.01             # lattice-edge noise
mobility = sigma / (n_s * 1e18 * e) * 1e4        # cm^2/Vs
tau = l_need * 1e-9 / v * 1e12                   # ps

# hexagonal warping at fixed density and constant l
lam = 0.13                          # eV nm^3


def contour(energy, num=3600):
    t = 2 * np.pi * np.arange(num) / num
    b = (lam * np.cos(3 * t))**2
    x = np.full(num, (energy / hv)**2)
    for _ in range(40):
        x = x - (b * x**3 + hv**2 * x - energy**2) / (3 * b * x**2 + hv**2)
    return t, np.sqrt(x)


E_warp = brentq(lambda en: np.mean(contour(en)[1]**2) - kF**2, EF / 2, 2 * EF)
t, r = contour(E_warp)
dx = np.roll(r * np.cos(t), -1) - r * np.cos(t)
dy = np.roll(r * np.sin(t), -1) - r * np.sin(t)
ds = np.hypot(dx, dy)
warp_ratio = np.sum(dy**2 / ds) / (np.pi * kF)   # from velocity directions
assert abs(warp_ratio / (ds.sum() / (2 * np.pi * kF)) - 1) < 1e-5

# thermal smearing at fixed net density and constant l
T = 300.0
kT = sc.k * T / e
en = np.linspace(-3, 3, 120001)     # eV, contains the Dirac point
step = en[1] - en[0]


def fermi(mu):
    return 0.5 * (1 - np.tanh((en - mu) / (2 * kT)))


def net_density(mu):
    return np.sum(abs(en) * (fermi(mu) - (en < 0))) * step


mu = brentq(lambda m: net_density(m) - EF**2 / 2, EF / 2, 1.5 * EF)
f = fermi(mu)
thermal_ratio = np.sum(abs(en) * f * (1 - f) / kT) * step / EF
assert abs(mu / np.sqrt(EF**2 - np.pi**2 * kT**2 / 3) - 1) < 1e-5
assert abs(thermal_ratio - mu / EF) < 1e-5

# acoustic phonons as a white-noise potential, circular cone
D, rho, vs = 10.0, 7.5e-6, 3000.0   # eV, kg/m^2 (1 nm layer), m/s
stiff = rho * vs**2 / e * 1e-18     # eV/nm^2
W = D**2 * kT / stiff               # eV^2 nm^2
l_ph = 4 * hv**2 / (kF * W)
assert abs(boltzmann(overlap, kF * W / hv**2)[1] / l_ph - 1) < 1e-8
sig_ph = G0 * kF * l_ph / 2
T_equal = T * l_ph / l_need
T_BG = 2 * hbar * vs * kF * 1e9 / sc.k
x_ph = T_BG / (2 * T_equal)         # largest phonon energy over 2kT
equip = x_ph / np.tanh(x_ph)        # quantum over classical fluctuation
assert equip < 1.05

# bulk conduction band in parallel: circular-cone EF, no subbands
E_edge, m_b, thick, mu_b = 0.20, 0.15, 10.0, 1000.0
k_b = np.sqrt(2 * m_b * sc.m_e * (EF - E_edge) * e) / hbar * 1e-9
n_b = k_b**3 / (3 * np.pi**2)       # 1/nm^3
g = np.arange(-31, 32)
r2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
cell = k_b / 30.5                   # spacing of allowed wavevectors
n_b_count = 2 * np.sum(r2 < 30.5**2) * (cell / (2 * np.pi))**3
assert abs(n_b_count / n_b - 1) < 0.01
sig_b = n_b * thick * 1e18 * e * mu_b * 1e-4
l_with_bulk = 2 * (sigma - sig_b) / (G0 * kF)

print(f"Fermi wavevector: {kF:.1f} 1/nm")
print(f"target sheet conductance: {sigma*1e3:.1f} mS")
print(f"sheet resistance: {1/sigma:.0f} ohm per square")
print(f"e^2/h: {G0*1e3:.6f} mS")
print(f"sigma/(e^2/h): {sigma/G0:.2f}")
print(f"required transport mean free path: {l_need:.1f} nm")
print(f"same from Kubo inversion: {l_kubo:.1f} nm")
print(f"if two equal cones share the current: {l_need/2:.1f} nm")
print(f"collision length, short-range disorder: {l_q:.1f} nm")
print(f"transport/collision length, helical: {l_tr/l_q:.3f}")
print(f"transport/collision length, no spinor factor: {t0/q0:.3f}")
print(f"kF*l: {kF*l_need:.1f}; 1/(kF*l): {1/(kF*l_need):.4f}")
print(f"ballistic conductance per width: {G_ball*1e6:.2f} mS/um")
print(f"length with equal contact and diffusive R: {L_cross:.0f} nm")
print(f"rough velocity: {v:.1e} m/s; hbar*v: {hv:.3f} eV nm")
print(f"Fermi energy above Dirac point: {EF:.3f} eV")
print(f"surface carrier density: {n_s*1e14:.2e} 1/cm^2")
print(f"required mobility: {mobility:.0f} cm^2/Vs")
print(f"required transport time: {tau:.3f} ps")
print(f"warping coefficient (rough): {lam:.2f} eV nm^3")
print(f"conductance ratio warped/circular at constant l: {warp_ratio:.4f}")
print(f"temperature of use: {T:.0f} K; kT: {kT:.4f} eV")
print(f"conductance ratio from smearing at constant l: {thermal_ratio:.4f}")
print(f"deformation potential (rough): {D:.0f} eV")
print(f"layer mass (rough): {rho:.1e} kg/m^2")
print(f"sound velocity (rough): {vs:.0f} m/s")
print(f"phonon noise strength W at 300 K: {W:.5f} eV^2 nm^2")
print(f"acoustic-phonon mean free path at 300 K, circular cone: {l_ph:.0f} nm")
print(f"acoustic-phonon-limited conductance at 300 K, circular cone: {sig_ph*1e3:.2f} mS")
print(f"temperature where acoustic-phonon path = required, circular cone: {T_equal:.0f} K")
print(f"Bloch-Grueneisen temperature: {T_BG:.0f} K")
print(f"quantum/classical phonon noise at 2kF, where phonon path = required: {equip:.3f}")
print(f"bulk band edge above Dirac point (rough): {E_edge:.2f} eV")
print(f"bulk mass (rough): {m_b:.2f} electron masses")
print(f"film thickness: {thick:.0f} nm")
print(f"bulk mobility (rough): {mu_b:.0f} cm^2/Vs")
print(f"bulk carrier density (circular-cone EF, no subbands): {n_b*1e21:.2e} 1/cm^3")
print(f"parallel bulk conductance: {sig_b*1e3:.2f} mS")
print(f"surface path if bulk carries that part: {l_with_bulk:.0f} nm")
print("OK")
```

Printed output:

```
Fermi wavevector: 1.0 1/nm
target sheet conductance: 5.0 mS
sheet resistance: 200 ohm per square
e^2/h: 0.038740 mS
sigma/(e^2/h): 129.06
required transport mean free path: 258.1 nm
same from Kubo inversion: 258.1 nm
if two equal cones share the current: 129.1 nm
collision length, short-range disorder: 129.1 nm
transport/collision length, helical: 2.000
transport/collision length, no spinor factor: 1.000
kF*l: 258.1; 1/(kF*l): 0.0039
ballistic conductance per width: 12.33 mS/um
length with equal contact and diffusive R: 405 nm
rough velocity: 5.0e+05 m/s; hbar*v: 0.329 eV nm
Fermi energy above Dirac point: 0.329 eV
surface carrier density: 7.96e+12 1/cm^2
required mobility: 3922 cm^2/Vs
required transport time: 0.516 ps
warping coefficient (rough): 0.13 eV nm^3
conductance ratio warped/circular at constant l: 1.0092
temperature of use: 300 K; kT: 0.0259 eV
conductance ratio from smearing at constant l: 0.9898
deformation potential (rough): 10 eV
layer mass (rough): 7.5e-06 kg/m^2
sound velocity (rough): 3000 m/s
phonon noise strength W at 300 K: 0.00614 eV^2 nm^2
acoustic-phonon mean free path at 300 K, circular cone: 71 nm
acoustic-phonon-limited conductance at 300 K, circular cone: 1.37 mS
temperature where acoustic-phonon path = required, circular cone: 82 K
Bloch-Grueneisen temperature: 46 K
quantum/classical phonon noise at 2kF, where phonon path = required: 1.026
bulk band edge above Dirac point (rough): 0.20 eV
bulk mass (rough): 0.15 electron masses
film thickness: 10 nm
bulk mobility (rough): 1000 cm^2/Vs
bulk carrier density (circular-cone EF, no subbands): 1.22e+19 1/cm^3
parallel bulk conductance: 1.96 mS
surface path if bulk carries that part: 157 nm
OK
```
